# Surfactants on Si(111) can lengthen or shorten adatom migration: a program that tests the result

```python
# Result under test: a surfactant can raise OR lower the island density, even
# when adatoms hop faster on it than on the clean surface. Permanent burial of
# adatoms below the surfactant creates seeds and raises the density; reversible
# burial only divides the diffusion coefficient by 1 + bury/release, provided
# that buried atoms are released long before other adatoms join them.
# Units: lengths in lattice sites, densities per site, rates per second.
# flux: landing rate per site; dose: atoms landed per site; D: diffusion
# coefficient (hop rate / 4); bury, release: exchange rates of a single atom;
# stick: probability that an atom reaching an island site is incorporated.
import math
import random
import numpy as np
from scipy.constants import k as k_B, e as q_e
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.sparse import identity, kron, diags
from scipy.sparse.linalg import spsolve
from scipy.special import ellipkm1, k0, k1


def green(eps):
    """Return Green function of (eps - lattice Laplacian), square lattice."""
    return 2 / math.pi * ellipkm1((8 * eps + eps**2) / (4 + eps)**2) / (4 + eps)


def grow(flux, dose, D, bury=0.0, release=0.0, stick=1.0, disks=False):
    """Integrate the rate equations; return mobile, buried, island densities."""
    def capture(n, m, N, t):
        n, m, N = max(n, 1e-16), max(m, 0.0), max(N, 0.0)
        eps = 0.01
        for _ in range(100):
            point = 1 / green(eps)
            island = point
            if disks:  # bilayer islands hold two atoms per site
                mass = max(flux * t - n - m, 0.0)
                radius = math.sqrt(mass / (2 * math.pi * (N + 1e-9))) + 1e-6
                x = radius * math.sqrt(eps)
                island = max(point, 2 * math.pi * x * k1(x) / k0(x))
            island = 1 / (1 / island + (1 - stick) / (4 * stick))
            meet = point * D * n
            new = island * N + point * (2 * n + m)
            new = max(new + bury / D * meet / (release + meet), 1e-12)
            done = abs(new - eps) < 1e-9 * new
            eps = new
            if done:
                break
        return point, island

    def rhs(t, y):
        n, m, N = y
        point, island = capture(n, m, N, t)
        pair = point * D * n * n
        join = point * D * n * m
        exchange = bury * n - release * m
        return [flux - 2 * pair - island * D * n * N - join - exchange,
                exchange - join, pair + join]

    sol = solve_ivp(rhs, (0, dose / flux), [0.0, 0.0, 0.0], method="LSODA",
                    rtol=1e-7, atol=1e-13)
    assert sol.success
    return sol.y[:, -1]


def monte_carlo(L, flux, dose, D, bury=0.0, release=0.0, stick=1.0, seed=1):
    """Kinetic Monte Carlo with point islands; returns islands per site."""
    rnd = random.Random(seed).random
    size = L * L
    kind = [0] * size       # 0 free, 1 buried single atom, 2 island
    where = [-1] * size     # position in the list of mobile atoms
    mobile, buried = [], []
    steps = (1, -1, L, -L)
    hop = 4 * D
    per_atom = hop + bury
    landing = flux * size
    landed, target = 0, round(dose * size)

    def drop(i):
        where[mobile[i]] = -1
        last = mobile.pop()
        if i < len(mobile):
            mobile[i] = last
            where[last] = i

    def arrive(site):
        if kind[site] == 1:
            buried.remove(site)
            kind[site] = 2
        elif kind[site] == 2 and rnd() < stick:
            return
        elif where[site] >= 0:
            drop(where[site])
            kind[site] = 2
        else:
            where[site] = len(mobile)
            mobile.append(site)

    while landed < target:
        active = len(mobile) * per_atom
        x = rnd() * (active + len(buried) * release + landing)
        if x < active:
            i = int(x / per_atom)
            part = x - i * per_atom
            site = mobile[i]
            if part < hop:
                new = (site + steps[int(4 * part / hop) & 3]) % size
                if kind[new] == 0 and where[new] < 0:
                    where[site] = -1
                    where[new] = i
                    mobile[i] = new
                else:
                    drop(i)
                    arrive(new)
            else:
                drop(i)
                kind[site] = 1
                buried.append(site)
        elif x < active + len(buried) * release:
            site = buried.pop(int((x - active) / release))
            kind[site] = 0
            arrive(site)
        else:
            landed += 1
            arrive(int(rnd() * size))
    return kind.count(2) / size


# --- capture law: zone sum and direct lattice solution ---
wave = 2 * np.pi * (np.arange(400) + 0.5) / 400
band = 4 - 2 * np.cos(wave)[:, None] - 2 * np.cos(wave)[None, :]
assert abs(np.mean(1 / (0.05 + band)) / green(0.05) - 1) < 1e-8

side, loss = 81, 0.01
ring = diags([1, 1, 1, 1], [1, -1, side - 1, 1 - side], shape=(side, side))
neighbours = (kron(ring, identity(side)) + kron(identity(side), ring)).tocsr()
capture_error = 0.0
for s in (1.0, 0.2, 0.05):
    weight = np.ones(side * side)
    weight[0] = 1 - s       # only the unabsorbed arrivals stay on the trap
    matrix = (4 + loss) * identity(side * side) - diags(weight) @ neighbours
    field = spsolve(matrix.tocsc(), np.full(side * side, loss))
    direct = s * (neighbours @ field)[0]
    formula = 1 / (green(loss) + (1 - s) / (4 * s))
    capture_error = max(capture_error, abs(direct / formula - 1))
assert capture_error < 0.015   # finite cell and finite loss on the trap site

# --- rate equations against Monte Carlo (finite counts, mean-field capture) ---
trials = {
    "clean": (140, dict(flux=1.0, D=1e5)),
    "permanent burial": (140, dict(flux=1.0, D=1e6, bury=1e4)),
    "reversible burial": (140, dict(flux=1.0, D=1e6, bury=1e4, release=1e4)),
    "passivated edges": (120, dict(flux=1.0, D=1e6, stick=0.05)),
    "clean, flux/10": (140, dict(flux=0.1, D=1e5)),
    "permanent, flux/10": (140, dict(flux=0.1, D=1e6, bury=1e4)),
}
print("Monte Carlo test, dose 0.1 atom/site: islands per site")
mc = {}
for number, (name, (L, par)) in enumerate(trials.items()):
    mc[name] = monte_carlo(L, dose=0.1, seed=11 + number, **par)
    theory = grow(dose=0.1, **par)[2]
    print(f"  {name}: simulated {mc[name]:.4f}, rate equations {theory:.4f}")
    assert abs(mc[name] / theory - 1) < 0.20, name
assert mc["permanent burial"] > 1.3 * mc["clean"]
assert mc["passivated edges"] > 1.3 * mc["clean"]
assert mc["reversible burial"] < 0.8 * mc["clean"]
flux_clean = mc["clean, flux/10"] / mc["clean"]
flux_seed = mc["permanent, flux/10"] / mc["permanent burial"]
assert 0.36 < flux_clean < 0.60 and abs(flux_seed - 1) < 0.15
print(f"  density ratio on flux/10: clean {flux_clean:.2f}, "
      f"permanent burial {flux_seed:.2f}")

# --- worked example: Si(111), round model energies in eV ---
T, prefactor = 673.0, 1e13
lattice_nm = 0.384
site_nm2 = lattice_nm**2 * math.sqrt(3) / 2
per_cm2 = 1e14 / site_nm2
flux_BL, dose_BL = 0.01, 0.1
flux, dose = 2 * flux_BL, 2 * dose_BL    # two atoms per site in a bilayer
E_clean, E_hop, E_bury = 0.75, 0.50, 1.10
gain_V, gain_III = 0.80, 0.10


def rate(E, temp=T):
    return prefactor * math.exp(-E * q_e / (k_B * temp))


def surfactant(gain, temp=T, barrier=E_bury):
    return dict(D=rate(E_hop, temp) / 4, bury=rate(barrier, temp),
                release=rate(barrier + gain, temp))


kT = k_B * T / q_e
clean = dict(D=rate(E_clean) / 4)
group_V, group_III = surfactant(gain_V), surfactant(gain_III)
y_clean, y_V, y_III = (grow(flux, dose, **c)
                       for c in (clean, group_V, group_III))
N_clean, N_V, N_III = y_clean[2], y_V[2], y_III[2]
assert N_V > N_clean > N_III and group_V["D"] > clean["D"]


def pair_law(D, stick=1.0):
    N = 1e-3
    for _ in range(200):
        point = 1 / green(N)
        for _ in range(30):
            edge = 1 / (1 / point + (1 - stick) / (4 * stick))
            point = 1 / green(edge * N)
        N = (3 * point * flux * dose / (edge**2 * D))**(1 / 3)
    return N


def seed_law(D, bury):
    N = 1e-3
    for _ in range(200):
        sigma = 1 / green(N + bury / D)
        for _ in range(30):
            sigma = 1 / green(sigma * N + bury / D)
        N = (math.sqrt(bury**2 + 2 * sigma * D * bury * dose) - bury) / (sigma * D)
    return N


ratio_K = group_III["bury"] / group_III["release"]
D_eff = group_III["D"] / (1 + ratio_K)
law_clean, law_III = pair_law(clean["D"]), pair_law(D_eff)
law_V = seed_law(group_V["D"], group_V["bury"])
# closed laws freeze the slowly varying capture number at its final value
assert abs(law_clean / N_clean - 1) < 0.08
assert abs(law_III / N_III - 1) < 0.08
assert abs(law_V / (y_V[1] + N_V) - 1) < 0.08
assert abs(grow(flux, dose, D_eff)[2] / N_III - 1) < 0.03

crossover = brentq(lambda g: math.log(grow(flux, dose, **surfactant(g))[2]
                                      / N_clean), 0.05, 0.5, xtol=1e-4)
crossover_law = kT * math.log(group_V["D"] / clean["D"] - 1)
assert abs(crossover - crossover_law) < 0.01

log_stick = brentq(lambda u: math.log(grow(flux, dose, group_V["D"],
                                           stick=10**u)[2] / N_V),
                   -4, 0, xtol=1e-4)
edge_case = dict(D=group_V["D"], stick=10**log_stick)
assert abs(pair_law(**edge_case) / N_V - 1) < 0.10


def flux_exponent(case):
    up = grow(2 * flux, dose, **case)[2]
    down = grow(flux / 2, dose, **case)[2]
    return math.log(up / down) / math.log(4)


cases = {"clean": (clean, N_clean), "group-V-like": (group_V, N_V),
         "group-III-like": (group_III, N_III)}
exponent = {name: flux_exponent(c) for name, (c, _) in cases.items()}
exponent_edge = flux_exponent(edge_case)
assert abs(exponent["group-V-like"]) < 0.05
assert all(0.27 < p < 0.37 for p in
           (exponent["clean"], exponent["group-III-like"], exponent_edge))

print(f"Example: T {T:.0f} K, kT {kT:.4f} eV, prefactor {prefactor:.0e} 1/s")
print(f"flux {flux_BL} BL/s = {flux} atoms/site/s; "
      f"dose {dose_BL} BL = {dose} atoms/site")
print(f"lattice period {lattice_nm} nm, site density {per_cm2:.3e} 1/cm2")
print(f"hop barriers: clean {E_clean:.2f} eV, both surfactants {E_hop:.2f} eV")
print(f"burial barrier {E_bury:.2f} eV; gain V-like {gain_V:.2f} eV, "
      f"III-like {gain_III:.2f} eV")
print(f"D: clean {clean['D']:.3e}, surfactants {group_V['D']:.3e} sites2/s")
print(f"D ratio surfactant/clean {group_V['D'] / clean['D']:.1f}")
print(f"burial rate {group_V['bury']:.3e} 1/s; release V-like "
      f"{group_V['release']:.3e}, III-like {group_III['release']:.3e} 1/s")
for name, (_, N) in cases.items():
    print(f"{name}: N {N:.3e} per site = {N * per_cm2:.2e} 1/cm2, "
          f"spacing {math.sqrt(site_nm2 / N):.2f} nm")
    print(f"  N/N_clean {N / N_clean:.2f}, flux exponent {exponent[name]:.3f}, "
          f"flux/N {flux / N:.2f} 1/s")
print(f"closed laws per site: clean {law_clean:.3e}, V-like {law_V:.3e}, "
      f"III-like {law_III:.3e}")
print(f"III-like: K {ratio_K:.2f}, effective D {D_eff:.3e} sites2/s")
run_nm = math.sqrt(4 * group_V["D"] / group_V["bury"] * site_nm2)
print(f"V-like: rms run before burial if no islands {run_nm:.1f} nm")
print(f"V-like: fraction of atoms acting as seeds "
      f"{100 * (y_V[1] + N_V) / dose:.2f} %")
print(f"crossover gain: integrated {crossover:.3f} eV, law {crossover_law:.3f} eV")
print(f"point islands: edge sticking that mimics V-like density {10**log_stick:.2e}, "
      f"extra edge barrier {-kT * math.log(10**log_stick):.2f} eV")
# holds for point islands only: where attachment scales with the perimeter of
# growing islands, passivated edges give a higher exponent, about 0.44 here
print(f"flux exponent with passivated edges, point islands only {exponent_edge:.3f}")

# --- size of neglected effects ---
disk = {name: grow(flux, dose, disks=True, **c)[2]
        for name, (c, _) in cases.items()}
assert disk["group-V-like"] > disk["clean"] > disk["group-III-like"]
print("Neglected effects:")
for name, (_, N) in cases.items():
    detach = kT * math.log(prefactor / (0.1 * flux / N))
    print(f"  {name}: finite islands N {disk[name] * per_cm2:.2e} 1/cm2, "
          f"N/N_clean {disk[name] / disk['clean']:.2f}")
    print(f"    pair detachment barrier that suffices {detach:.2f} eV")
for barrier in (E_bury - 0.1, E_bury + 0.1):
    shifted = grow(flux, dose, **surfactant(gain_V, barrier=barrier))[2]
    print(f"  V-like, burial barrier {barrier:.2f} eV: "
          f"N/N_clean {shifted / N_clean:.2f}")
hot = T + 100
hot_clean = grow(flux, dose, rate(E_clean, hot) / 4)[2]
hot_V = grow(flux, dose, **surfactant(gain_V, hot))[2]
hot_III = grow(flux, dose, **surfactant(gain_III, hot))[2]
print(f"  at {hot:.0f} K: N/N_clean V-like {hot_V / hot_clean:.2f}, "
      f"III-like {hot_III / hot_clean:.2f}")
print(f"  at {hot:.0f} K: V-like release {rate(E_bury + gain_V, hot):.2f} 1/s, "
      f"flux/N {flux / hot_V:.2f} 1/s")
print("tests ok")
```

Output:

```
Monte Carlo test, dose 0.1 atom/site: islands per site
  clean: simulated 0.0096, rate equations 0.0106
  permanent burial: simulated 0.0219, rate equations 0.0225
  reversible burial: simulated 0.0065, rate equations 0.0067
  passivated edges: simulated 0.0176, rate equations 0.0177
  clean, flux/10: simulated 0.0055, rate equations 0.0055
  permanent, flux/10: simulated 0.0227, rate equations 0.0225
  density ratio on flux/10: clean 0.57, permanent burial 1.04
Example: T 673 K, kT 0.0580 eV, prefactor 1e+13 1/s
flux 0.01 BL/s = 0.02 atoms/site/s; dose 0.1 BL = 0.2 atoms/site
lattice period 0.384 nm, site density 7.831e+14 1/cm2
hop barriers: clean 0.75 eV, both surfactants 0.50 eV
burial barrier 1.10 eV; gain V-like 0.80 eV, III-like 0.10 eV
D: clean 6.047e+06, surfactants 4.505e+08 sites2/s
D ratio surfactant/clean 74.5
burial rate 5.789e+04 1/s; release V-like 5.913e-02, III-like 1.032e+04 1/s
clean: N 1.168e-03 per site = 9.15e+11 1/cm2, spacing 10.45 nm
  N/N_clean 1.00, flux exponent 0.319, flux/N 17.12 1/s
group-V-like: N 5.753e-03 per site = 4.50e+12 1/cm2, spacing 4.71 nm
  N/N_clean 4.92, flux exponent 0.006, flux/N 3.48 1/s
group-III-like: N 5.366e-04 per site = 4.20e+11 1/cm2, spacing 15.43 nm
  N/N_clean 0.46, flux exponent 0.321, flux/N 37.27 1/s
closed laws per site: clean 1.164e-03, V-like 5.702e-03, III-like 5.337e-04
III-like: K 5.61, effective D 6.817e+07 sites2/s
V-like: rms run before burial if no islands 63.0 nm
V-like: fraction of atoms acting as seeds 2.92 %
crossover gain: integrated 0.251 eV, law 0.249 eV
point islands: edge sticking that mimics V-like density 2.73e-03, extra edge barrier 0.34 eV
flux exponent with passivated edges, point islands only 0.329
Neglected effects:
  clean: finite islands N 4.76e+11 1/cm2, N/N_clean 1.00
    pair detachment barrier that suffices 1.70 eV
  group-V-like: finite islands N 2.93e+12 1/cm2, N/N_clean 6.16
    pair detachment barrier that suffices 1.80 eV
  group-III-like: finite islands N 2.08e+11 1/cm2, N/N_clean 0.44
    pair detachment barrier that suffices 1.66 eV
  V-like, burial barrier 1.00 eV: N/N_clean 10.07
  V-like, burial barrier 1.20 eV: N/N_clean 2.24
  at 773 K: N/N_clean V-like 11.06, III-like 0.52
  at 773 K: V-like release 4.10 1/s, flux/N 2.64 1/s
tests ok
```
